## Bend loss by tunnelling to the radiation caustic: limits and scaling

A mode that follows a bend keeps its phase fronts rigid, so the phase velocity along the arc grows with distance from the centre of curvature. Beyond a radius called the caustic the field can propagate freely in the cladding. Between the guide and the caustic it must tunnel.

### Premises and conventions

The guide is a symmetric step slab of core index $n_1$, cladding index $n_2$ and width $2a$, bent so that its centre line has radius $R$. The media are lossless and isotropic, and the electric field is parallel to the axis of curvature and uniform along it. Fields vary as $e^{-i\omega t}$. The vacuum wavelength is $\lambda$, with $k_0=2\pi/\lambda$ and $k_2=n_2k_0$. The straight guide carries its fundamental mode with propagation constant $\beta=n_{\rm eff}k_0$, and

$$p^2=\beta^2-k_2^2,\qquad h^2=n_1^2k_0^2-\beta^2,\qquad N^2=n_1^2-n_2^2 .$$

The loss $\alpha$ is the power attenuation per unit arc length on the centre line.

The coordinates $u=R\ln(r/R)$ and $v=R\varphi$ turn the Helmholtz equation, for a field $\psi(u)e^{i\beta v}$, into

$$\psi''+\left[k_0^2n^2(u)\,e^{2u/R}-\beta^2\right]\psi=0 .$$

The bend thus acts as a straight guide of index $n\,e^{u/R}\approx n(1+u/R)$. In the cladding the bracket vanishes at $u_c=R\ln(\beta/k_2)$. For $p\ll\beta$ this gives

$$u_c\approx x_c=\frac{p^2R}{2\beta^2}.$$

### The exponent and its two limits in index contrast

The tunnelling exponent, counted from the centre line, is

$$G_{\rm full}=2\int_0^{u_c}\!\sqrt{\beta^2-k_2^2e^{2u/R}}\,du
=2R\left[\beta\,\mathrm{artanh}\frac p\beta-p\right],$$

where the root was taken as the new variable. For weak contrast, $p\ll\beta$,

$$G_{\rm full}=G\left(1+\frac{3p^2}{5\beta^2}+\dots\right),\qquad G=\frac{2p^3R}{3\beta^2}\equiv\frac{R}{R_c},\qquad R_c=\frac{3\beta^2}{2p^3}.$$

For strong contrast, $k_2\ll\beta$, the same integral gives

$$G_{\rm full}=2\beta R\left[\ln\frac{2\beta}{k_2}-1+\frac{k_2^2}{4\beta^2}+\dots\right].$$

The condition $p=k_2$, or $n_{\rm eff}^2=2n_2^2$, can serve to separate the two regimes. The rest of the section takes $p\ll\beta$.

A small relative correction to $G$ can still matter, because $G$ stands in an exponent. The first correction is $2p^5R/(5\beta^4)$. It reaches one at

$$R_e=\frac{5\beta^4}{2p^5}=\frac{5\beta^2}{3p^2}R_c .$$

For radii comparable with $R_e$ or larger, $G_{\rm full}$ replaces $G$.

With $\delta n=n_{\rm eff}-n_2\ll n_2$, one has $p^2=(2n_2+\delta n)\,\delta n\,k_0^2$ and

$$R_c=\frac{3\lambda\, n_2^{1/2}}{8\sqrt2\,\pi\,\delta n^{3/2}}\left(1+\frac{5\,\delta n}{4n_2}+\dots\right).$$

### The prefactor

Let $\beta$ acquire the imaginary part $\alpha/2$. Multiplying the mode equation by $\psi^*$ and taking the imaginary part gives $\frac{d}{du}\mathrm{Im}(\psi^*\psi')=\beta\alpha|\psi|^2$. Integration from the inner side to a point just beyond the caustic yields

$$\alpha=\frac{\mathrm{Im}(\psi^*\psi')}{\beta\int|\psi|^2du}.$$

For weak loss the integral is taken over the straight-guide mode. With $\psi=\cos hu$ in the core and $\tan ha=p/h$, it equals $a+1/p$, and the squared field at the edge is $\cos^2ha=h^2/(h^2+p^2)$.

In the barrier, WKB matching to an outgoing wave gives the flux $p\,\psi^2(a)\,e^{-B}$, where $B$ is twice the integral of the decay constant from the edge $u=a$ to the caustic. Starting at the edge instead of the centre shortens the barrier, so $B\approx G-2pa$. Hence

$$\boxed{\;\alpha=C\,e^{-2p^3R/(3\beta^2)},\qquad C=\frac{p^2h^2\,e^{2pa}}{\beta(1+pa)(h^2+p^2)}\;}$$

The premises are $p\ll\beta$, $G-2pa\gg1$, $R\ll R_e$ and a core profile little changed by the bend.

### Dimensional analysis

The general scalar problem has $\alpha\lambda$ as a function of $R/\lambda$, $a/\lambda$, $n_1$ and $n_2$. Weak guidance, $N^2\ll n_2^2$, removes two of these four arguments. With $x=u/a$ and $e^{2u/R}$ expanded to first order in $u/R$, the mode equation becomes

$$\frac{d^2\psi}{dx^2}+\left[V^2f(x)+\frac{2x}{\rho}-w^2\right]\psi=0,\qquad V=k_0aN,\quad \rho=\frac{R}{\beta^2a^3},\quad w=pa,$$

where $f=1$ in the core and $0$ outside, and $k_0n$ in the small bend term has been replaced by $\beta$. Therefore $\alpha\beta a^2$ depends on $V$ and $\rho$ alone. With $t=ha$, the boxed result reads

$$\alpha\beta a^2=\frac{w^2t^2e^{2w}}{(1+w)V^2}\,e^{-2w^3\rho/3},\qquad t=V\cos t,\quad w=V\sin t .$$

### Large and small radius

In a cladding with a linear profile the outgoing field is $\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)$. Define

$$s=\left(\frac{2\beta^2}{R}\right)^{1/3},\qquad z_a=\frac{p^2-2\beta^2a/R}{s^2}.$$

The Wronskian of the Airy functions then gives, at the outer edge,

$$Y\equiv\mathrm{Im}\frac{\psi'}{\psi}=\frac{s}{\pi[\mathrm{Ai}^2(z_a)+\mathrm{Bi}^2(z_a)]}.$$

**Large radius.** The asymptotic series of $\mathrm{Bi}$ and the expansion of $z_a$ in $1/R$ give

$$Y=p\,e^{2pa-G}\left[1-\frac1G\left(\frac23w^2+\frac23w+\frac5{18}\right)+\dots\right].$$

The three terms come from the curvature of the barrier exponent, the reduced decay constant at the edge and the first correction to WKB. This bracket is the cladding's share of the $1/R$ correction, at fixed $\beta$ and core profile. The core adds its own share. The bend perturbation is odd in $u$ at first order, so $\beta^2$ shifts at order $1/R^2$. Multiplied by $\partial G/\partial\beta^2\propto R$, this changes the exponent at order $1/R$. The first-order tilt of the profile changes the edge field at the same order.

**Small radius.** The caustic reaches the core edge at $R=2\beta^2a/p^2$, where $z_a=0$. Near this point

$$Y=\frac{s}{4\pi\mathrm{Ai}^2(0)}\left[1-\frac{z_a}{2\sqrt3\,\pi\,\mathrm{Ai}^2(0)}+\dots\right]
\approx 0.631\,s\,\left(1-0.729\,z_a\right).$$

The exponential has gone. This limit describes the boundary condition at the edge; it gives no loss formula, since the straight-guide profile can no longer be presumed.

**Crossover.** The barrier exponent $\tfrac43z_a^{3/2}$ equals one at $z_a=(3/4)^{2/3}\approx0.825$. A second limit comes from the core. The bend term at the edge, $2\beta^2a/R$, equals $h^2$ at

$$R_t=\frac{2\beta^2a}{h^2},\qquad \frac{R_t}{R_c}=\frac{4w^3}{3t^2}=\frac43\,t\tan^3t .$$

This ratio rises with $V$ and passes one at $V\approx1.09$. Above that value, core tilt sets the larger of the two radii $R_t$ and $R_c$.

### Weak and strong confinement

The relations $t=V\cos t$ and $w=V\sin t$ give

$$w=V^2\left(1-\tfrac23V^2+\dots\right)\ (V\ll1),\qquad
w=V-\frac{\pi^2}{8V}+\dots\ (V\gg1).$$

Since $R_c=3\beta^2a^3/(2w^3)$ and $\beta\approx n_2k_0$ in weak guidance,

$$R_c\approx\frac{3n_2^2}{k_0^4a^3N^6}\left(\tfrac12+V^2\right)\quad(V\ll1),$$

$$R_c\approx\frac{3n_2^2}{2k_0N^3}\left(1+\frac{3\pi^2}{8V^2}\right)\quad(V\gg1).$$

The leading powers are:

| Varied, others fixed | $R_c$ for $V\ll1$ | $R_c$ for $V\gg1$ |
|---|---|---|
| wavelength $\lambda$ | $\lambda^4$ | $\lambda$ |
| half-width $a$ | $a^{-3}$ | $a^0$ |
| index contrast $N$ | $N^{-6}$ | $N^{-3}$ |

The law $R_c\propto\lambda$ at fixed $\delta n$ agrees with the fourth power in the table, because $\delta n$ itself falls as $\lambda^{-2}$ in a weakly confining guide of fixed geometry.

The leading asymptotes cross at $V=1$. There the full relation gives an $R_c$ that is $3.27$ times their common value. The prefactor has the limits

$$C\beta a^2=V^4\left(1-\tfrac43V^2+\dots\right)\quad(V\ll1),$$

$$C\beta a^2=\frac{(\pi e^{V})^2}{4V}\left[1-\frac{3+\pi^2/4}{V}+\dots\right]\quad(V\gg1).$$

In the second limit $R_t\to8\beta^2a^3/\pi^2$. Widening the core therefore leaves $R_c$ nearly fixed but raises the radius needed for an undisturbed core profile.

### Two model bends

The first model represents a Ti-diffused LiNbO$_3$ bend by an isotropic step slab with assumed indices $n_1=2.21$ and $n_2=2.2$ and an assumed half-width $a=1.5$ µm. The second represents an InGaAsP/InP bend by a slab with assumed indices $n_1=3.3$ and $n_2=3.2$ and an assumed half-width $a=0.3$ µm. Both operate at $\lambda=1.55$ µm. The required radius follows from a permitted loss $\alpha_0=0.1$ cm$^{-1}$:

$$R_0=R_c\ln\frac{C}{\alpha_0}.$$

| Quantity | Diffused model | Semiconductor model |
|---|---|---|
| $V$ | 1.28 | 0.980 |
| $\delta n$ | 0.00561 | 0.0449 |
| $p$ (µm$^{-1}$) | 0.637 | 2.18 |
| $R_c$ (µm) | 463 | 25.0 |
| $R_t$ (µm) | 753 | 17.5 |
| $C$ (cm$^{-1}$) | 691 | 4490 |
| $R_0$ (µm) | 4090 | 268 |
| $R_0/R_c$ | 8.84 | 10.7 |
| $x_c$ at $R_0$ (µm) | 10.4 | 3.68 |
| $R_e$ (µm) | 1.52 × 10⁵ | 1520 |
| $2p^5R_0/(5\beta^4)$ | 0.0270 | 0.177 |
| cladding correction at $R_0$ | −0.172 | −0.0933 |

The last row is the second term in the large-radius bracket for $Y$. In both models $R_0$ lies above $R_c$ and $R_t$ and below $R_e$.

The critical radii differ by a factor of 18.5. The leading law assigns a factor of 22.6 to $\delta n^{-3/2}$ and 0.829 to $n_2^{1/2}$. The ratio of the required radii is 15.3; it differs from the ratio of critical radii through the logarithm of $C/\alpha_0$.

At fixed $C$, the boxed formula gives

$$\frac{\partial\ln\alpha}{\partial\ln R}=-G,\qquad
\frac{\partial\ln\alpha}{\partial\ln\delta n}\approx-\frac32G .$$

At $R_0$, a small fractional decrease in $\delta n$ therefore raises the loss by a fraction 13.3 times as large in the diffused model and 16.1 times as large in the semiconductor model.